# The Lomer formula for vacancies in a dilute fcc alloy: a program that tests the result

```python
# Result under test: equilibrium vacancy fraction of a dilute fcc alloy,
#   c_v = w * [1 - 12 c + 12 c E],  w = exp(-g_f/kT),  E = exp(g_b/kT)
# c: solute fraction; g_f: vacancy formation free energy in the pure host;
# g_b: nearest-neighbour solute-vacancy binding free energy (positive = bound).
# Independent roads: explicit sums over solute placements in an fcc cell, and
# a transfer matrix for host atoms, solutes and vacancies on a folded fcc lattice.
import numpy as np
from scipy.constants import k as k_joule, e as charge
from scipy.optimize import brentq

kB = k_joule / charge  # eV/K


def boltzmann(energy, temperature):
    return np.exp(energy / (kB * temperature))


def lomer_factor(c, E):
    return 1 - 12 * c + 12 * c * E


def independent_factor(c, E):
    return (1 - c + c * E) ** 12


# Rough model inputs, in the regime of aluminium with a little silicon
T, h_f, s_f, E_b, c = 800.0, 0.70, 1.0, 0.10, 0.005
E_divac, E_solute_pair, E_second = 0.10, 0.05, 0.02
E = boltzmann(E_b, T)
w = np.exp(s_f) * boltzmann(-h_f, T)

# ---- fcc geometry from coordinates (unit: half the cubic lattice constant)
period = 16
grid = np.array(np.meshgrid(*[np.arange(period)] * 3, indexing="ij"))
sites = grid.reshape(3, -1).T
sites = sites[sites.sum(axis=1) % 2 == 0]
vectors = (sites + period // 2) % period - period // 2
distance2 = (vectors ** 2).sum(axis=1)
shell = vectors[distance2 == 2]
n_first, n_second = len(shell), int((distance2 == 4).sum())
shell_d2 = ((shell[:, None] - shell[None]) ** 2).sum(axis=2)
shell_pairs = int((shell_d2 == 2).sum()) // 2
assert n_first == 12 and n_second == 6 and shell_pairs == 24

# ---- vacancy at the origin: sum over every placement of two solutes
is_neighbour = (distance2[distance2 > 0] == 2).astype(int)
n_atoms = len(is_neighbour)
first, second = np.triu_indices(n_atoms, 1)
n_bound = is_neighbour[first] + is_neighbour[second]
pair_weight = E ** n_bound
cell_factor = pair_weight.mean()
cell_bound = pair_weight[n_bound > 0].sum() / pair_weight.sum()
c_cell = 2 / n_atoms
cell_lomer = lomer_factor(c_cell, E)
cell_bound_formula = 12 * c_cell * E / cell_lomer
# allowed differences are the size of the omitted second-order terms
assert abs(cell_factor - cell_lomer) < 66 * (c_cell * (E - 1)) ** 2
assert abs(cell_bound - cell_bound_formula) < 66 * (c_cell * E) ** 2

# ---- folding: a linear map sends fcc neighbours to offsets -6..-1, 1..6
offsets = np.sort(shell @ np.array([4.5, 1.5, -0.5]))
assert np.allclose(offsets, [-6, -5, -4, -3, -2, -1, 1, 2, 3, 4, 5, 6])
offset_distance = np.abs(offsets[:, None] - offsets[None])
folded_pairs = int(((offset_distance > 0.5) & (offset_distance < 6.5)).sum()) // 2

# state = species on the last six sites: 0 host, 1 solute, 2 vacancy
states = np.arange(3 ** 6)
digits = (states[:, None] // 3 ** np.arange(6)) % 3
solutes_before = (digits == 1).sum(axis=1)
vacancies_before = (digits == 2).sum(axis=1)


def folded_fcc(solute_weight, vacancy_weight, E, F=1.0, G=1.0):
    """Return solutes per atom, vacancies per site, w, largest eigenvalue.
    F and G are vacancy-vacancy and solute-solute Boltzmann factors.
    Dividing site weights by the eigenvalue makes the site number free."""
    new_weight = [
        np.ones(len(states)),
        solute_weight * E ** vacancies_before * G ** solutes_before,
        vacancy_weight * E ** solutes_before * F ** vacancies_before,
    ]
    matrix = np.zeros((len(states), len(states)))
    for species in range(3):
        matrix[states, (states % 3 ** 5) * 3 + species] = new_weight[species]
    right = np.ones(len(states))
    left = np.ones(len(states))
    for _ in range(150):
        right = matrix @ right
        eigenvalue = right.max()
        right /= eigenvalue
        left = left @ matrix
        left /= left.sum()
    assert np.allclose(matrix @ right, eigenvalue * right, rtol=1e-10, atol=0)
    probability = left * right
    probability /= probability.sum()
    x_solute = probability[states % 3 == 1].sum()
    x_vacancy = probability[states % 3 == 2].sum()
    return (x_solute / (1 - x_vacancy), x_vacancy,
            vacancy_weight / eigenvalue, eigenvalue)


# twelfth-power law for rare vacancies, at two binding strengths
for strength in (E, boltzmann(E_b, 500.0)):
    c_run, x_run, w_run, _ = folded_fcc(c / (1 - c), 1e-12, strength)
    assert abs(x_run / w_run / independent_factor(c_run, strength) - 1) < 1e-7

# linear coefficient: distinguishes 1 - 12c from 1 - 13c
c_run, x_run, w_run, _ = folded_fcc(1e-5, 1e-12, E)
slope = (x_run / w_run - 1) / c_run
assert abs(slope - 12 * (E - 1)) < 0.02
assert abs(slope - (12 * E - 13)) > 0.9

# divacancy correction in the pure host
F = boltzmann(E_divac, T)
_, x_run, w_run, _ = folded_fcc(0.0, w, E, F=F)
divac_measured = x_run / w_run - 1
divac_formula = 12 * w_run * (F - 1)
assert abs(divac_measured / divac_formula - 1) < 0.05


# solute-solute correction, with the shell pair count of the lattice used
def solute_pair_term(c, E, G, pairs):
    return (G - 1) * c ** 2 * (pairs * (E - 1) ** 2 - 12 * (E - 1) - 6)


G = boltzmann(E_solute_pair, T)
c_run, x_run, w_run, _ = folded_fcc(1e-4, 1e-12, E, G=G)
pair_measured = x_run / w_run - independent_factor(c_run, E)
pair_formula = solute_pair_term(c_run, E, G, folded_pairs)
assert abs(pair_measured / pair_formula - 1) < 0.05

# full folded-lattice solution at the example's own c and w
solute_weight, vacancy_weight = c / (1 - c), w
for _ in range(15):
    c_run, x_run, w_run, eigenvalue = folded_fcc(solute_weight, vacancy_weight, E)
    solute_weight *= c / c_run
    vacancy_weight = w * eigenvalue
c_run, full_cv, w_run, _ = folded_fcc(solute_weight, vacancy_weight, E)
assert abs(c_run / c - 1) < 1e-8 and abs(w_run / w - 1) < 1e-8
factor = lomer_factor(c, E)
assert abs(full_cv / (w * factor) - 1) < 0.03
assert abs(full_cv / (w * independent_factor(c, E)) - 1) < 0.005


def linear_shortfall(temperature):
    strength = boltzmann(E_b, temperature)
    return 1 - lomer_factor(c, strength) / independent_factor(c, strength)


T_limit = brentq(lambda temperature: linear_shortfall(temperature) - 0.10, 300, 800)
x = c * (E - 1)

print(f"temperature T = {T:.0f} K; kT = {kB*T:.5f} eV")
print(f"formation enthalpy = {h_f:.2f} eV; formation entropy = {s_f:.1f} k")
print(f"binding energy = {E_b:.2f} eV; solute fraction c = {c:.4f}")
print(f"binding Boltzmann factor E = {E:.4f}; x = c(E-1) = {x:.5f}")
print(f"pure-host vacancy fraction w = {w:.4e} per site")
print(f"Lomer free part 1-12c = {1-12*c:.4f}; bound part 12cE = {12*c*E:.4f}")
print(f"Lomer factor = {factor:.4f}")
print(f"alloy vacancy fraction = {w*factor:.4e} per site = {1e6*w*factor:.1f} ppm")
print(f"bound share of vacancies = {100*12*c*E/factor:.2f} %")
print(f"free share of vacancies = {100*(1-12*c)/factor:.2f} %")
print(f"fcc cell: atoms = {n_atoms}, solutes = 2, c = {c_cell:.4e}")
print(f"fcc cell factor: sum = {cell_factor:.6f}, Lomer = {cell_lomer:.6f}")
print(f"fcc cell bound share: sum = {cell_bound:.5f}, formula = {cell_bound_formula:.5f}")
print(f"linear coefficient: transfer matrix = {slope:.4f}")
print(f"  12(E-1) = {12*(E-1):.4f}; rejected 12E-13 = {12*E-13:.4f}")
print(f"independent-solute factor (1+x)^12 = {independent_factor(c, E):.4f}")
print(f"second-order term 66x^2 = {66*x*x:.5f}")
print(f"linear formula below independent result by {100*linear_shortfall(T):.2f} %")
print(f"full folded-lattice vacancy fraction = {full_cv:.4e} per site")
print(f"full result relative to Lomer = {100*(full_cv/(w*factor)-1):+.2f} %")
for trial in (0.07, 0.13):
    print(f"Lomer factor if binding is {trial:.2f} eV = {lomer_factor(c, boltzmann(trial, T)):.4f}")
print(f"Lomer factor if binding entropy is +0.5 k = {lomer_factor(c, E*np.exp(0.5)):.4f}")
print(f"assumed divacancy binding = {E_divac:.2f} eV")
print(f"divacancy effect, pure host: formula = {100*divac_formula:.3f} %")
print(f"divacancy effect, transfer matrix = {100*divac_measured:.3f} %")
print(f"assumed solute-solute attraction = {E_solute_pair:.2f} eV")
print(f"neighbour pairs in shell: fcc = {shell_pairs}, folded = {folded_pairs}")
print(f"solute-pair test near c = 1e-4: matrix = {pair_measured:.3e}, formula = {pair_formula:.3e}")
print(f"solute-pair leading-order term relative to Lomer factor = {100*solute_pair_term(c, E, G, shell_pairs)/factor:+.2f} %")
print(f"assumed second-neighbour binding = {E_second:.2f} eV; sites = {n_second}")
print(f"second-neighbour first-order term relative to Lomer factor = {100*n_second*c*(boltzmann(E_second, T)-1)/factor:+.2f} %")
print("cooling at fixed dissolved c (factors are dimensionless):")
for temperature in (800, 600, 500, 400, 300):
    strength = boltzmann(E_b, temperature)
    print(f"  T = {temperature} K: E = {strength:.3f}, Lomer = {lomer_factor(c, strength):.4f}, "
          f"independent = {independent_factor(c, strength):.4f}")
print(f"linear formula is 10 % low at T = {T_limit:.1f} K")
print("done: every assertion held")
```

It prints:

```
temperature T = 800 K; kT = 0.06894 eV
formation enthalpy = 0.70 eV; formation entropy = 1.0 k
binding energy = 0.10 eV; solute fraction c = 0.0050
binding Boltzmann factor E = 4.2655; x = c(E-1) = 0.01633
pure-host vacancy fraction w = 1.0580e-04 per site
Lomer free part 1-12c = 0.9400; bound part 12cE = 0.2559
Lomer factor = 1.1959
alloy vacancy fraction = 1.2653e-04 per site = 126.5 ppm
bound share of vacancies = 21.40 %
free share of vacancies = 78.60 %
fcc cell: atoms = 2047, solutes = 2, c = 9.7704e-04
fcc cell factor: sum = 1.038623, Lomer = 1.038287
fcc cell bound share: sum = 0.04844, formula = 0.04817
linear coefficient: transfer matrix = 39.1933
  12(E-1) = 39.1863; rejected 12E-13 = 38.1863
independent-solute factor (1+x)^12 = 1.2145
second-order term 66x^2 = 0.01760
linear formula below independent result by 1.53 %
full folded-lattice vacancy fraction = 1.2850e-04 per site
full result relative to Lomer = +1.55 %
Lomer factor if binding is 0.07 eV = 1.1056
Lomer factor if binding is 0.13 eV = 1.3355
Lomer factor if binding entropy is +0.5 k = 1.3620
assumed divacancy binding = 0.10 eV
divacancy effect, pure host: formula = 0.415 %
divacancy effect, transfer matrix = 0.419 %
assumed solute-solute attraction = 0.05 eV
neighbour pairs in shell: fcc = 24, folded = 45
solute-pair test near c = 1e-4: matrix = 4.677e-06, formula = 4.642e-06
solute-pair leading-order term relative to Lomer factor = +0.47 %
assumed second-neighbour binding = 0.02 eV; sites = 6
second-neighbour first-order term relative to Lomer factor = +0.84 %
cooling at fixed dissolved c (factors are dimensionless):
  T = 800 K: E = 4.266, Lomer = 1.1959, independent = 1.2145
  T = 600 K: E = 6.918, Lomer = 1.3551, independent = 1.4189
  T = 500 K: E = 10.185, Lomer = 1.5511, independent = 1.7140
  T = 400 K: E = 18.195, Lomer = 2.0317, independent = 2.6905
  T = 300 K: E = 47.855, Lomer = 3.8113, independent = 12.5009
linear formula is 10 % low at T = 494.0 K
done: every assertion held
```
